# The 50 Percent Delay of an Open-Ended RC Line

**Q.** A long on-chip wire has resistance and capacitance all along it. Before we discuss its delay, which equation does the voltage obey, and what has been left out?

**A.** Let the wire have length $L$, resistance $r$ and capacitance $c$ per unit length, both uniform. I leave out inductance and leakage. Let $V(x,t)$ be the voltage and $I(x,t)$ the current towards increasing $x$. Across a slice $dx$ the voltage falls by $r\,dx\,I$, and the current that enters but does not leave charges the slice:

$$\frac{\partial V}{\partial x}=-rI,\qquad \frac{\partial I}{\partial x}=-c\,\frac{\partial V}{\partial t}.$$

Differentiating the first equation in $x$ and inserting the second gives

$$\frac{\partial^2 V}{\partial x^2}=-r\frac{\partial I}{\partial x}=rc\,\frac{\partial V}{\partial t}.$$

This is a diffusion equation. The wire starts uncharged. At $t=0$ an ideal source, with no internal resistance, steps the near end to $V_0$ and holds it there. The far end is open, so $I=0$ and therefore $\partial V/\partial x=0$ at $x=L$.

With $R=rL$ and $C=cL$, use $\xi=x/L$, $\tau=t/(RC)$ and $v=V/V_0$. Since $RC=rcL^2$, both sides carry the same factor $1/L^2$, which cancels:

$$v_\tau=v_{\xi\xi},\qquad v(0,\tau)=1,\quad v_\xi(1,\tau)=0,\quad v(\xi,0)=0.$$

No parameter remains. Any threshold delay is thus a pure number times $RC$, and it grows as $L^2$.

**Q.** You will want to expand in sines, but sines vanish at $\xi=0$, where your voltage equals one.

**A.** So I expand the deficit $u=1-v$. It obeys $u_\tau=u_{\xi\xi}$ with $u(0,\tau)=0$, $u_\xi(1,\tau)=0$ and $u(\xi,0)=1$. Inserting $u=X(\xi)T(\tau)$ and dividing by $XT$ gives $T'/T=X''/X=\mu$, a constant, because one side depends on $\tau$ alone and the other on $\xi$ alone.

The sign of $\mu$ follows from multiplying $X''=\mu X$ by $X$ and integrating by parts:

$$\mu\int_0^1X^2d\xi=\big[XX'\big]_0^1-\int_0^1X'^2d\xi=-\int_0^1X'^2d\xi .$$

The bracket vanishes because $X(0)=0$ and $X'(1)=0$. The right side is negative unless $X$ is constant, and a constant $X$ would be zero. Hence $\mu=-k^2$, $X=\sin k\xi$ and $T=e^{-k^2\tau}$. The open end requires $\cos k=0$:

$$k_n=\frac{(2n+1)\pi}{2},\qquad n=0,1,2,\dots$$

**Q.** How do you fix the amplitudes, and how do you know that no other solution exists?

**A.** Write $X_n=\sin k_n\xi$. Two different modes are orthogonal, because

$$(k_n^2-k_m^2)\int_0^1X_nX_m\,d\xi=\big[X_nX_m'-X_mX_n'\big]_0^1=0 .$$

The other integrals are

$$\int_0^1\sin^2k_n\xi\,d\xi=\frac12-\frac{\sin2k_n}{4k_n}=\frac12,\qquad \int_0^1\sin k_n\xi\,d\xi=\frac{1-\cos k_n}{k_n}=\frac1{k_n}.$$

Projecting the initial deficit, which is one, onto mode $n$ gives the amplitude $(1/k_n)/(1/2)=2/k_n$. The sines can represent this initial state: reflected evenly about $\xi=1$ and oddly about $\xi=0$, it becomes a square wave of period 4, and this is its Fourier series. So

$$v(\xi,\tau)=1-\sum_{n=0}^\infty\frac{2}{k_n}\sin(k_n\xi)\,e^{-k_n^2\tau}.$$

For uniqueness, let $w$ be the difference of two solutions that approach the same initial state in mean square. It has zero voltage at the source and zero slope at the open end, so

$$\frac{d}{d\tau}\,\frac12\int_0^1w^2d\xi=\int_0^1w\,w_{\xi\xi}\,d\xi=-\int_0^1w_\xi^2\,d\xi\le0 .$$

The integral of $w^2$ starts at zero and cannot grow, so $w=0$.

**Q.** When does the open end reach half the source voltage?

**A.** At $\xi=1$, $\sin k_n=(-1)^n$ and $2/k_n=4/[(2n+1)\pi]$. With $q=e^{-\pi^2\tau/4}$,

$$v(1,\tau)=1-\frac4\pi\sum_{n=0}^\infty\frac{(-1)^n}{2n+1}\,q^{(2n+1)^2}
=1-\frac4\pi\left(q-\frac{q^9}{3}+\frac{q^{25}}{5}-\dots\right).$$

Keep the first mode and set the deficit to one half. Then $q=\pi/8$, and taking the logarithm gives

$$\tau_1=\frac4{\pi^2}\ln\frac8\pi=\frac4{\pi^2}\times0.934712=0.3788 .$$

In this approximation the delay is $0.3788\,RC$.

**Q.** You have discarded infinitely many terms. Why should I trust two digits, let alone four?

**A.** The terms in the bracket alternate in sign and decrease for every $\tau>0$. Their sum therefore lies below the first term and above the first two taken together. This gives a bound on each side.

At $\tau_1$ the sum is less than $q$, so the true output is above $1/2$. The crossing has already happened. At $\tau=0.378$ the sum is greater than $q-q^9/3$, so the output is below

$$1-\frac4\pi\left(q-\frac{q^9}{3}\right)=0.49908<\frac12 .$$

Since the output is continuous, it crosses one half between $\tau=0.378$ and $\tau_1$.

The remaining error can also be estimated. Near the crossing $q^{25}/5$ is below $10^{-10}$, so I keep two modes and require $q(1-q^8/3)=\pi/8$. Taking the logarithm and solving for $\tau$,

$$\tau=\frac4{\pi^2}\left[\ln\frac8\pi+\ln\left(1-\frac{q^8}{3}\right)\right]
\approx\tau_1-\frac{4}{\pi^2}\,\frac{(\pi/8)^8}{3}.$$

The last form uses $\ln(1-\epsilon)\approx-\epsilon$ and puts $q\approx\pi/8$ in the small term. It gives $0.378748$, which agrees with the root of the full series to all six printed decimals. At that moment the first mode contributes $0.500094$ to the deficit and the second $-9.4\times10^{-5}$. Thus

$$t_{50}=0.3787\,RC\approx0.38\,RC .$$

**Q.** You have shown that there is a crossing in that interval. The output might have crossed earlier and come back.

**A.** It cannot, because it rises at all times. At early times many modes matter, so I use a second form of the same solution, built from reflections at the two ends:

$$v=\sum_{n=0}^\infty(-1)^n\left[\operatorname{erfc}\frac{2n+\xi}{2\sqrt\tau}+\operatorname{erfc}\frac{2n+2-\xi}{2\sqrt\tau}\right].$$

Each piece has the form $g=\operatorname{erfc}[a/(2\sqrt\tau)]$, where $a$ is $\pm\xi$ plus a constant. It solves the diffusion equation, since

$$g_\tau=\frac{a}{2\sqrt\pi\,\tau^{3/2}}\,e^{-a^2/4\tau}=g_{aa}=g_{\xi\xi}.$$

At $\xi=0$ the sum telescopes and leaves $\operatorname{erfc}0=1$. Replacing $\xi$ by $2-\xi$ swaps the two pieces in each bracket, so $v$ is even about $\xi=1$ and its slope there is zero. As $\tau\to0$ every piece vanishes for $\xi>0$. All the conditions hold, and by uniqueness this equals the mode series.

At the output the two pieces are equal. Differentiating, with $a=2n+1$,

$$v_\tau(1,\tau)=\frac{1}{\sqrt\pi\,\tau^{3/2}}\sum_{n=0}^\infty(-1)^n a\,e^{-a^2/4\tau}.$$

The function $a\,e^{-a^2/4\tau}$ falls with $a$ once $a^2>2\tau$. For $\tau\le1/2$ the terms therefore decrease from the first one on. An alternating series with decreasing terms and a positive first term is positive. The mode series gives instead

$$v_\tau(1,\tau)=\pi\sum_{n=0}^\infty(-1)^n a\,e^{-a^2\pi^2\tau/4},$$

whose terms decrease when $\tau>2/\pi^2\approx0.203$. The two ranges overlap and cover all times, so the output crosses each level between zero and one once.

**Q.** Does the early-time form tell us anything else?

**A.** It shows how flat the start is. For small $\tau$ the first image pair dominates and $v(1,\tau)\approx2\operatorname{erfc}[1/(2\sqrt\tau)]$, which is smaller than any power of $\tau$. At $\tau=0.05$ the output is at $0.00313$ of the step. A single resistor $R$ charging a single capacitor $C$ would by then have reached $1-e^{-0.05}\approx0.049$.

This also limits the one-mode formula. For a general threshold $p$ it reads

$$\tau_p\approx\frac4{\pi^2}\ln\frac{4}{\pi(1-p)} .$$

It improves as $p$ approaches one, since the higher modes die faster. For $p=0.9$ the full series gives $1.0311$, and the formula agrees to that precision. For $p\to0$ it tends to $(4/\pi^2)\ln(4/\pi)\approx0.098$, whereas the true crossing time tends to zero. There it fails.

**Q.** I have seen $0.5\,RC$ quoted for such a line, and $0.69\,RC$ for an RC circuit. Surely they cannot all be right.

**A.** They answer different questions. The value $0.69\,RC$ belongs to the single resistor and capacitor: $1-e^{-\tau}=1/2$ gives $\tau=\ln2=0.693$.

The value $0.5\,RC$ is the mean delay of the distributed line, known as the Elmore delay. Because the output rises steadily from zero to one, $v_\tau(1,\tau)$ is a positive weight of unit area. Its mean time is

$$\int_0^\infty\tau\,v_\tau\,d\tau=-\int_0^\infty\tau\,u_\tau\,d\tau=\int_0^\infty u\,d\tau ,$$

where the boundary term $\tau u$ vanishes at both limits. Call the last integral $W(\xi)$. Integrating $u_{\xi\xi}=u_\tau$ over all time gives $W''=0-1=-1$, with $W(0)=0$ and $W'(1)=0$. Hence $W'=1-\xi$ and $W=\xi-\xi^2/2$, so $W(1)=1/2$.

The 50 percent delay is the median of the same weight. The median, $0.379$, lies below the mean, $0.5$.

Charge counting explains why the line has a smaller mean delay than the single RC circuit. The total charge that passes position $\xi$ is what the wire beyond it finally stores, $(1-\xi)CV_0$. Multiplying by $R\,d\xi$ and integrating gives the time integral of the voltage drop, $RCV_0/2$. In the single circuit the whole charge $CV_0$ crosses the whole resistance $R$, which gives $RCV_0$, twice as much.

**Q.** All this rests on continuum mathematics. Can you get the number without it?

**A.** Yes. Divide the wire into $N$ resistors $R/N$, and put a capacitor $C/N$ at each node except the last. The last node stands for half a section and gets $C/(2N)$. Kirchhoff's current law at an inner node $j$ reads

$$\frac CN\frac{dV_j}{dt}=\frac NR\,(V_{j-1}-2V_j+V_{j+1}),$$

and the last node has one neighbour. These are ordinary differential equations, solved by diagonalizing a matrix.

One section is a resistor $R$ charging $C/2$, with delay $\tfrac12\ln2=0.3466$ in units of $RC$. Ten sections give $0.378680$, and two hundred give $0.378748$. Taking the error to fall as $1/N^2$ and extrapolating from 100 and 200 sections also gives $0.378748$. The voltages along the 200-section ladder, compared at four times, differ from both series by at most $6.8\times10^{-6}$ of the source step. These checks appear in the numerical output.

**Q.** Give me a wire with numbers.

**A.** Take round model parameters: resistivity $\rho=4\times10^{-8}\ \Omega\,$m, width $50$ nm, thickness $100$ nm, capacitance $0.20$ fF/µm and length $100$ µm. Then

$$r=\frac{4\times10^{-8}\ \Omega\,\text m}{(50\times10^{-9}\ \text m)(100\times10^{-9}\ \text m)}=8\times10^{6}\ \Omega/\text m=8\ \Omega/\text{µm}.$$

So $R=8\times100=800\ \Omega$, $C=0.20\times100=20$ fF and $RC=16$ ps. The delays are

$$t_{50}=0.3787\times16\ \text{ps}=6.06\ \text{ps},\qquad t_{90}=1.0311\times16\ \text{ps}=16.5\ \text{ps}.$$

Going from 50 to 90 percent takes longer than reaching 50 percent. When the far end is at one half, the middle of the wire is at $0.646$ of the source voltage. The first mode explains this value: the deficit there is $\sin(\pi/4)\times0.5\approx0.354$.

**Q.** If the delay grows as the square of the length, why not cut the wire in two?

**A.** That is the purpose of a repeater. Each half has resistance $R/2$ and capacitance $C/2$, hence a delay of $6.06/4=1.515$ ps. Suppose an ideal repeater sits between them: it has no input capacitance, output resistance or delay, and it launches a full step when its input reaches 50 percent. The total is then $2\times1.515=3.03$ ps, half the original. With $m$ equal segments it is $m\times t_{50}/m^2=t_{50}/m$.

**Q.** Then infinitely many repeaters would give no delay at all, which is absurd.

**A.** Two idealizations cause the absurdity. The diffusion equation has no finite signal speed, whereas the inductance of a real wire sets a shortest travel time that no repeater can remove. The ideal repeaters, moreover, add no delay of their own. Here I mend only the second point: give each repeater a fixed delay $t_r$, still neglecting its input capacitance and output resistance. With $m-1$ repeaters,

$$t(m)=\frac{t_{50}}{m}+(m-1)\,t_r .$$

Treating $m$ as continuous, $dt/dm=-t_{50}/m^2+t_r=0$ gives $m=\sqrt{t_{50}/t_r}$. It is a minimum, since the second derivative $2t_{50}/m^3$ is positive. In this model the first repeater helps if $t_r<t_{50}/2$, which is $3.03$ ps for our wire.

**Q.** And when should I stop using $0.38\,RC$ for the wire itself?

**A.** When the input is not a sharp step, or when the end conditions or the line equation change. The factor $0.38$ assumes a rise time short compared with $RC$. For a linear ramp much longer than $RC$, the output follows the input with a lag equal to the mean delay, so the delay between the 50 percent points tends to $0.5\,RC$. For our wire a ramp lasting $20$ ps already gives about $0.46\,RC$. A driver resistance $R_s$ and a load capacitance $C_L$ alter the modes, and with them the factor. Charge counting still gives the time-integrated deficit at the output, divided by $V_0$:

$$R_s(C+C_L)+\frac{RC}{2}+RC_L .$$

The driver carries all the charge, and the load charge crosses the whole wire. The open line with an ideal source needs $R_s\ll R$ and $C_L\ll C$. The corrections are of first order: $R_s=0.05\,R$ alone, which is $40\ \Omega$ for our wire, raises $t_{50}$ to about $0.416\,RC$, some 10 percent more.

Inductance $l$ per unit length adds $l\,\partial I/\partial t$ to the voltage drop $rI$. For currents that change over a time $T$, neglecting it requires $l/T\ll r$. This fails at the very start of the step, where the diffusion equation gives a nonzero output at any $t>0$, however long the wire. For the example, an inductance as large as $10^{-6}$ H/m gives $l/r=0.125$ ps and moves $t_{50}$ only to about $6.07$ ps. The driver, the load and the input rise time matter far more, so $6.06$ ps is the delay of the idealized RC model, not a prediction for a fabricated wire.

## Table of computed values

```
SCALED RESULTS (times in units of RC)
50% delay, full series: 0.378748
50% delay, one mode: 0.378824
50% delay, one mode with correction: 0.378748
90% delay, full series: 1.0311
ln(8/pi): 0.934712
Two-mode upper bound on v at tau = 0.378: 0.49908
First mode's share of deficit at t50: 0.500094
Second mode's term at t50: -9.442e-05
Mid-line v at t50: 0.6463
Output v at tau = 0.05: 0.00313
Mean (Elmore) delay at output, ladder: 0.500000
50% delay, single R and single C: 0.693147
LADDER CHECK (half capacitor at last node, units of RC)
50% delay, 1 section(s): 0.346574
50% delay, 10 section(s): 0.378680
50% delay, 100 section(s): 0.378747
50% delay, 200 section(s): 0.378748
50% delay, extrapolated: 0.378748
Largest |ladder - modes| in v, 200 sections: 6.8e-06
Largest |ladder - images| in v, 200 sections: 6.8e-06
WORKED EXAMPLE
Resistivity: 4.0e-08 ohm m
Width: 50 nm
Thickness: 100 nm
Length: 100 um
Resistance per length: 8.00 ohm/um
Capacitance per length: 0.20 fF/um
R: 800.0 ohm
C: 20.0 fF
RC: 16.00 ps
50% delay: 6.060 ps
90% delay: 16.50 ps
50% delay of half the length: 1.515 ps
Two halves with ideal repeater: 3.030 ps
```
